# Photovoltage gained when an n-type photoelectrode's exchange current falls tenfold: test program

```python
# Result under test: for an n-type photoelectrode whose only dark loss is the
# transfer of conduction-band electrons to a redox couple,
#   Voc = (kT/q) ln(1 + Jph/J0),
# and a tenfold fall of J0 at fixed Jph raises Voc by
#   (kT/q) ln[(1 + 10 r)/(1 + r)], r = Jph/J0, which tends to (kT/q) ln 10.
# J0: dark exchange current density; Jph: hole photocurrent density;
# Voc: open-circuit photovoltage, positive for a negative shift of potential.
# Lengths are in cm, energies in eV and potentials in V unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

q = const.e
T = 298.0
vt = const.k * T / q                   # thermal voltage, V
# Round, roughly typical parameters for n-type MoS2 in a redox electrolyte
# (Nc counts a single conduction-band valley; the real crystal has several)
gap = 1.3
eps_r = 7.0                            # normal to the layers
mass = 0.5                             # electron mass ratio, same direction
Nc = Nv = 1e19                         # band densities of states, cm^-3
Nd = 1e17                              # doping, cm^-3
barrier0 = 0.8                         # redox level to surface band edge
k_et = 1e-17                           # electron-transfer constant, cm^4/s
conc = 0.1                             # each redox form, mol/L
Jph = 10e-3                            # A/cm^2
C_H = 10e-6                            # Helmholtz capacitance, F/cm^2
D_p, L_p = 1.0, 1e-4                   # hole diffusion: cm^2/s, cm
eps = eps_r * const.epsilon_0 / 100    # F/cm
acceptors = conc * 1e-3 * const.N_A    # oxidised form, cm^-3

nodes, weights = np.polynomial.legendre.leggauss(100)
t = 4 * (nodes + 1)                    # square root of reduced energy, 0 to 8
wt = 4 * weights


def surface_density(depth):
    """Fermi-Dirac density; depth = band edge minus quasi-Fermi level."""
    occupation = 1 / (1 + np.exp(t**2 + depth / vt))
    return Nc * 4 / np.sqrt(np.pi) * np.sum(wt * t**2 * occupation)


def exchange_current(barrier, ox):
    return q * k_et * ox * surface_density(barrier)


def photovoltage(barrier, ox, jph):
    """Root of the open-circuit balance, with back injection subtracted."""
    back = exchange_current(barrier, ox)

    def balance(v):
        return np.log((exchange_current(barrier - v, ox) - back) / jph)
    return brentq(balance, 1e-6, barrier, xtol=1e-13)


# Main result: both redox forms diluted tenfold, so the barrier is unchanged
J0 = [exchange_current(barrier0, acceptors * f) for f in (1, 0.1)]
V = [photovoltage(barrier0, acceptors * f, Jph) for f in (1, 0.1)]
gain = V[1] - V[0]
ideal_gain = vt * np.log(10)
# Fermi-Dirac filling shifts each voltage by under a microvolt at these densities
for j, v in zip(J0, V):
    assert abs(v - vt * np.log(1 + Jph / j)) < 5e-6
assert abs(gain - ideal_gain) < 5e-6

print(f"Temperature: {T:.0f} K")
print(f"Thermal voltage kT/q: {vt*1e3:.3f} mV")
print(f"Ideal gain (kT/q) ln 10: {ideal_gain*1e3:.2f} mV")
print(f"Gap: {gap:.1f} eV; barrier: {barrier0:.2f} eV")
print(f"Relative permittivity: {eps_r:.0f}; mass ratio: {mass:.1f}")
print(f"Nc = Nv: {Nc:.0e} cm^-3; doping: {Nd:.0e} cm^-3")
print(f"Rate constant: {k_et:.0e} cm^4/s")
print(f"Each redox form: {conc:.2f} mol/L = {acceptors:.3e} cm^-3")
print(f"Photocurrent density: {Jph*1e3:.1f} mA/cm^2")
print(f"Equilibrium surface density: {surface_density(barrier0):.3e} cm^-3")
for name, j, v in zip(("before", "after"), J0, V):
    print(f"J0 {name}: {j:.3e} A/cm^2; Jph/J0: {Jph/j:.3e}")
    print(f"Voc {name}: {v*1e3:.2f} mV")
print(f"Gain from root search: {gain*1e3:.2f} mV = {gain:.4f} V")

# Gain when the photocurrent is not large compared with J0
for r in (0.1, 1.0, 10.0, 100.0):
    low = photovoltage(barrier0, acceptors, r * J0[0])
    high = photovoltage(barrier0, acceptors * 0.1, r * J0[0])
    formula = vt * np.log((1 + 10 * r) / (1 + r))
    assert abs(high - low - formula) < 1e-8
    print(f"Gain at initial Jph/J0 = {r:g}: {(high-low)*1e3:.2f} mV")

# Which dilution lowers J0: the redox level follows the Nernst equation
cases = (("both forms", 0.1, 0.1, 0.1), ("oxidised only", 0.1, 1, 1),
         ("reduced only", 1, 0.1, 0.1))
for name, f_ox, f_red, expected in cases:
    shift = vt * np.log(f_ox / f_red)
    j = exchange_current(barrier0 + shift, acceptors * f_ox)
    v = photovoltage(barrier0 + shift, acceptors * f_ox, Jph)
    assert abs(j / J0[0] / expected - 1) < 1e-6
    assert abs(v - V[0] + vt * np.log(expected)) < 5e-6
    lit = shift - (v - V[0])
    print(f"Tenfold dilution, {name}: J0 ratio {j/J0[0]:.3f}")
    print(f"  redox shift {shift*1e3:+.2f} mV, gain {(v-V[0])*1e3:.2f} mV,"
          f" lit electrode shift {lit*1e3:+.2f} mV")

# Residual band bending and depletion charge at open circuit
built_in = barrier0 - vt * np.log(Nc / Nd)
bending = [built_in - v for v in V]
charge = []
for b in bending:
    y = b / vt
    reduced_field = np.sqrt(2 * (y - 1 + np.exp(-y)))

    def reach(x, s, target=y):
        return s[0] - target
    reach.terminal = True
    sol = solve_ivp(lambda x, s: [s[1], 1 - np.exp(-s[0])], (0, 50),
                    [1e-4, 1e-4], events=reach, rtol=1e-10, atol=1e-12)
    assert abs(sol.y_events[0][0][1] / reduced_field - 1) < 1e-6
    charge.append(np.sqrt(q * Nd * eps * vt) * reduced_field)
width = [c / (q * Nd) for c in charge]
assert min(bending) > 3 * vt           # the surface is still depleted
print(f"Equilibrium band bending: {built_in*1e3:.1f} mV")
for name, f, b, w in zip(("before", "after"), (1, 0.1), bending, width):
    n_s = Jph / (q * k_et * acceptors * f)
    assert abs(b - vt * np.log(Nd / n_s)) < 1e-5
    print(f"Open circuit {name}: surface density {n_s:.3e} cm^-3")
    print(f"  residual bending {b*1e3:.1f} mV, width {w*1e7:.1f} nm")

# Neglected effect: recombination in the depletion layer, sized as if the peak
# rate held throughout and holes stayed at the redox level. With holes at that
# level the peak rate is not reached in the layer, so the loss is overestimated.
# Slow hole transfer lets holes accumulate and can make the loss far larger.
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * vt))
print(f"Intrinsic density: {ni:.2e} cm^-3")
n_scan = ni * np.exp(V[0] / (2 * vt)) * np.logspace(-3, 3, 6001)
p_scan = ni**2 * np.exp(V[0] / vt) / n_scan
rates = (n_scan * p_scan - ni**2) / (n_scan + p_scan + 2 * ni)
peak_rate = ni * (np.exp(V[0] / (2 * vt)) - 1) / 2
assert abs(rates.max() / peak_rate - 1) < 1e-5


def voltage_with_losses(j0, j_half, j_bulk):
    def balance(v):
        return ((j0 + j_bulk) * np.expm1(v / vt)
                + j_half * np.expm1(v / (2 * vt))) / Jph - 1
    return brentq(balance, 0, barrier0, xtol=1e-13)


for tau in (1e-8, 1e-9):
    half = [q * ni * w / (2 * tau) for w in width]
    lossy = [voltage_with_losses(j, h, 0) for j, h in zip(J0, half)]
    change = lossy[1] - lossy[0] - ideal_gain
    assert change < 0
    print(f"Depletion loss at assumed peak rate, lifetime {tau*1e9:.0f} ns:"
          f" gain changes by {change*1e3:+.2f} mV")

# Neglected effect: hole diffusion into the bulk, not reduced by dilution.
# The hole quasi-Fermi level is taken as flat and equal to the redox level;
# with slow hole transfer the loss is far larger.
J_bulk = q * D_p * ni**2 / (Nd * L_p)
bulk = [voltage_with_losses(j, 0, J_bulk) for j in J0]
print(f"Bulk hole diffusion (D = {D_p:.0f} cm^2/s, L = {L_p*1e4:.0f} um):"
      f" J0 {J_bulk:.1e} A/cm^2")
print(f"  gain changes by {(bulk[1]-bulk[0]-ideal_gain)*1e3:+.5f} mV")

# Neglected effect: part of the voltage change falls across the Helmholtz layer
# (k_et is held fixed; its dependence on this voltage can offset part of the gain)
helmholtz = (charge[0] - charge[1]) / C_H
print(f"Helmholtz layer ({C_H*1e6:.0f} uF/cm^2):"
      f" gain changes by {helmholtz*1e3:+.2f} mV")


# Neglected effect: tunnelling through the top of the parabolic barrier (WKB).
# Rough estimate, for a J0 that follows the supply of electrons to the surface.
def tunnelling_factor(b):
    w_m = np.sqrt(2 * eps * b / (q * Nd)) / 100
    scale = 2 * w_m * np.sqrt(2 * mass * const.m_e * q * b) / const.hbar

    def integrand(e):
        action = quad(lambda s: np.sqrt(max(s * s - e, 0)), np.sqrt(e), 1)[0]
        return np.exp(b / vt * (1 - e) - scale * action)
    return 1 + b / vt * quad(integrand, 0, 1, epsrel=1e-6)[0]


factors = [tunnelling_factor(b) for b in bending]
print(f"Tunnelling factor on J0: before {factors[0]:.3f},"
      f" after {factors[1]:.3f}")
print(f"  gain changes by {vt*np.log(factors[0]/factors[1])*1e3:+.2f} mV")
print(f"Fermi-Dirac statistics: gain changes by"
      f" {(gain-ideal_gain)*1e3:+.5f} mV")
warm = const.k * (T + 10) / q * np.log(10)
print(f"Ideal gain at {T+10:.0f} K: {warm*1e3:.2f} mV")
print("all tests passed")
```

Running it gives:

```
Temperature: 298 K
Thermal voltage kT/q: 25.680 mV
Ideal gain (kT/q) ln 10: 59.13 mV
Gap: 1.3 eV; barrier: 0.80 eV
Relative permittivity: 7; mass ratio: 0.5
Nc = Nv: 1e+19 cm^-3; doping: 1e+17 cm^-3
Rate constant: 1e-17 cm^4/s
Each redox form: 0.10 mol/L = 6.022e+19 cm^-3
Photocurrent density: 10.0 mA/cm^2
Equilibrium surface density: 2.954e+05 cm^-3
J0 before: 2.850e-11 A/cm^2; Jph/J0: 3.509e+08
Voc before: 505.27 mV
J0 after: 2.850e-12 A/cm^2; Jph/J0: 3.509e+09
Voc after: 564.40 mV
Gain from root search: 59.13 mV = 0.0591 V
Gain at initial Jph/J0 = 0.1: 15.35 mV
Gain at initial Jph/J0 = 1: 43.78 mV
Gain at initial Jph/J0 = 10: 56.94 mV
Gain at initial Jph/J0 = 100: 58.90 mV
Tenfold dilution, both forms: J0 ratio 0.100
  redox shift +0.00 mV, gain 59.13 mV, lit electrode shift -59.13 mV
Tenfold dilution, oxidised only: J0 ratio 1.000
  redox shift -59.13 mV, gain 0.00 mV, lit electrode shift -59.13 mV
Tenfold dilution, reduced only: J0 ratio 0.100
  redox shift +59.13 mV, gain 59.13 mV, lit electrode shift +0.00 mV
Equilibrium band bending: 681.7 mV
Open circuit before: surface density 1.036e+14 cm^-3
  residual bending 176.5 mV, width 34.2 nm
Open circuit after: surface density 1.036e+15 cm^-3
  residual bending 117.3 mV, width 26.7 nm
Intrinsic density: 1.02e+08 cm^-3
Depletion loss at assumed peak rate, lifetime 10 ns: gain changes by -0.20 mV
Depletion loss at assumed peak rate, lifetime 1 ns: gain changes by -1.96 mV
Bulk hole diffusion (D = 1 cm^2/s, L = 1 um): J0 1.7e-16 A/cm^2
  gain changes by -0.00134 mV
Helmholtz layer (10 uF/cm^2): gain changes by +1.20 mV
Tunnelling factor on J0: before 1.860, after 1.696
  gain changes by +2.37 mV
Fermi-Dirac statistics: gain changes by +0.00085 mV
Ideal gain at 308 K: 61.11 mV
all tests passed
```
